# Composition modulation from unequal surface transport in alloy film growth: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Incorporated composition of a two-species film growing over a frozen bulk.

Result under test, for a ripple h = V t + a cos(kx):
    c' = [c0 divA - (1-c0) divB] / V
where c' is the amplitude of the incorporated B fraction, c0 its mean,
V the deposition rate and divA, divB the amplitudes of the surface-flux
divergences.  With fluxes J_i = -(delta D_i c_i / kT) d(mu_i)/dx this becomes
    c' = k^2 delta c0 (1-c0) (D_A P_A - D_B P_B) a / [kT (V + Vstar)]
    Vstar = k^2 delta [c0 D_A + (1-c0) D_B]
P_i: chemical potential per unit ripple amplitude without the mixing term,
delta: surface-layer thickness, D_i: surface diffusivities.
A = Si (matched to the substrate), B = Ge.  Units: nm, s, eV, K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

# ---------- rough typical inputs ----------
temperature = 820.0
kT = const.k * temperature / const.e
c0 = 0.4
wavelength = 60.0
amplitude = 1.0
V_ref = 0.1
delta = 0.14
D_A, D_B = 0.3, 10.0
omega = 0.02
gamma_SI, young_GPa = 1.2, 130.0
gamma = gamma_SI * 1e-18 / const.e
young = young_GPa * 1e9 * 1e-27 / const.e
nu = 0.28
eta = 0.04            # misfit of pure B to the substrate
k = 2 * np.pi / wavelength

# ---------- derived formulas ----------
capillary = omega * gamma * k**2
elastic_B = -2 * omega * young * eta**2 * c0 * k * (1 + nu) / (1 - nu)
P_A = capillary
P_B = capillary + elastic_B
V_star = k**2 * delta * (c0 * D_A + (1 - c0) * D_B)


def forcing(PA, PB):
    return k**2 * delta * c0 * (1 - c0) * (D_A * PA - D_B * PB) / kT


def modulation(V, a):
    return forcing(P_A, P_B) * a / (V + V_star)


# ---------- test: deposition with prescribed fluxes, cell by cell ----------
def deposited_composition(V, jA, jB, cells=2000):
    edges = np.linspace(0, 2 * np.pi, cells + 1)
    dx = edges[1] - edges[0]
    amount_A = (1 - c0) * V - np.diff(jA * np.sin(edges)) / dx
    amount_B = c0 * V - np.diff(jB * np.sin(edges)) / dx
    return 0.5 * (edges[1:] + edges[:-1]), amount_B / (amount_A + amount_B)


errors = []
for scale in (1.0, 0.5):
    jA, jB = 0.03 * scale, 0.02 * scale
    xc, comp = deposited_composition(1.0, jA, jB)
    linear = c0 + (c0 * jA - (1 - c0) * jB) * np.cos(xc)
    errors.append(np.max(np.abs(comp - linear)))
linear_error_ratio = errors[0] / errors[1]
assert abs(linear_error_ratio - 4) < 0.2      # remainder is second order

xc, comp = deposited_composition(1.0, 0.03 * (1 - c0), 0.03 * c0)
null_residual = np.max(np.abs(comp - c0))
assert null_residual < 1e-11                  # unequal, yet no modulation
xc, comp = deposited_composition(1.0, 0.01, 0.01)
equal_div_mod = 2 * np.mean((comp - c0) * np.cos(xc))
assert abs(equal_div_mod / ((2 * c0 - 1) * 0.01) - 1) < 0.01


# ---------- test: elastic field of the rippled surface ----------
def ripple_stress(x, z, a):
    """Stress change for unit mean stress and unit wavenumber."""
    e = np.exp(z)
    s_xx = -a * (2 + z) * e * np.cos(x)
    s_zz = a * z * e * np.cos(x)
    s_xz = -a * (1 + z) * e * np.sin(x)
    return s_xx, s_zz, s_xz


residuals = []
for a in (0.02, 0.01):
    x = np.linspace(0, 2 * np.pi, 400)
    h, slope = a * np.cos(x), -a * np.sin(x)
    s_xx, s_zz, s_xz = ripple_stress(x, h, a)
    t_x = s_xz - slope * (1 + s_xx)
    t_z = s_zz - slope * s_xz
    residuals.append(np.max(np.hypot(t_x, t_z)))
assert abs(residuals[0] / residuals[1] - 4) < 0.2

x_grid = np.arange(32) * 2 * np.pi / 32


def mean_energy(z):
    s_xx, s_zz, s_xz = ripple_stress(x_grid, z, 1.0)
    density = (1 - nu) * (s_xx**2 + s_zz**2) - 2 * nu * s_xx * s_zz
    return np.mean((1 + nu) / 2 * (density + 2 * s_xz**2))


released = quad(mean_energy, -40, 0)[0]
# surface energy density change -2(1-nu^2) cos x must give this release
assert abs(released - 0.25 * 2 * (1 - nu**2)) < 1e-7


# ---------- test: species potentials from the energy of a layer ----------
def layer_energy(nA, nB, e_xx, e_yy):
    """Elastic energy of nA+nB atoms under a stress-free surface."""
    c = nB / (nA + nB)
    X, Y = e_xx - eta * c, e_yy - eta * c
    w = young / (2 * (1 - nu**2)) * (X * X + Y * Y + 2 * nu * X * Y)
    return omega * (nA + nB) * w


def potential_slopes(e_base):
    """Derivatives of mu_A and mu_B with respect to strain along x."""
    dn, de = 1e-3, 1e-4
    out = []
    for uA, uB in ((1, 0), (0, 1)):
        total = 0.0
        for sn in (1, -1):
            for se in (1, -1):
                total += sn * se * layer_energy(
                    1 - c0 + sn * dn * uA, c0 + sn * dn * uB,
                    e_base + se * de, e_base)
        out.append(total / (4 * dn * de))
    return out


mean_stress = -young * eta * c0 / (1 - nu)
surface_s_xx = ripple_stress(0.0, 0.0, 1.0)[0] * mean_stress * k
strain_per_a = (1 - nu**2) / young * surface_s_xx
slope_A, slope_B = potential_slopes(0.0)
assert abs(slope_A) < 1e-4 * abs(slope_B)
assert abs(slope_B * strain_per_a / elastic_B - 1) < 1e-4


# ---------- test: capillary term from the surface length ----------
def mean_length(a):
    phase = np.arange(256) * 2 * np.pi / 256
    return np.mean(np.sqrt(1 + (a * k * np.sin(phase))**2))


d_len = (mean_length(0.11) - mean_length(0.09)) / 0.02
assert abs(omega * gamma * d_len / (0.5 * capillary * 0.1) - 1) < 1e-3


# ---------- coupled linear problem for (a, c') ----------
def linear_matrix(V):
    g = k**2 * delta
    divA = np.array([g * D_A * (1 - c0) * P_A / kT, -g * D_A])
    divB = np.array([g * D_B * c0 * P_B / kT, g * D_B])
    row_c = (c0 * divA - (1 - c0) * divB - np.array([0, V])) / delta
    return np.array([-(divA + divB), row_c]), divA, divB


def growth_rate(V):
    return np.max(np.linalg.eigvals(linear_matrix(V)[0]).real)


# ---------- test: nonlinear simulation with separate atom counts ----------
def simulate(V, a0=0.2, n=16):
    x = np.arange(n) * wavelength / n
    q = 2 * np.pi * np.fft.fftfreq(n, wavelength / n)
    q_odd = q.copy()
    q_odd[n // 2] = 0

    def ddx(f):
        return np.fft.ifft(1j * q_odd * np.fft.fft(f)).real

    def rhs(t, y):
        sA, sB, buried_B = y.reshape(3, n)
        h = sA + sB
        c = (sB - buried_B) / delta
        h_x = ddx(h)
        cap = -omega * gamma * ddx(h_x) / (1 + h_x**2)**1.5
        relax = np.fft.ifft(np.abs(q) * np.fft.fft(h)).real
        strain = 2 * (1 + nu) * eta * c0 * relax
        muA = cap + slope_A * strain + kT * np.log(1 - c)
        muB = cap + slope_B * strain + kT * np.log(c)
        dA = (1 - c0) * V + ddx(delta * D_A * (1 - c) / kT * ddx(muA))
        dB = c0 * V + ddx(delta * D_B * c / kT * ddx(muB))
        return np.concatenate([dA, dB, c * (dA + dB)])

    bump = a0 * np.cos(k * x)
    y0 = np.concatenate([(1 - c0) * (delta + bump),
                         c0 * (delta + bump), c0 * bump])
    tau = delta / (V + V_star)
    t1, t2 = 12 * tau, 16 * tau
    sol = solve_ivp(rhs, (0, t2), y0, t_eval=[t1, t2],
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    first, last = sol.y[:, 0].reshape(3, n), sol.y[:, 1].reshape(3, n)
    h1, h2 = first[0] + first[1], last[0] + last[1]
    frozen = (last[2] - first[2]) / (h2 - h1)
    a1 = 2 * np.mean(h1 * np.cos(k * x))
    a2 = 2 * np.mean(h2 * np.cos(k * x))
    c_amp = 2 * np.mean(frozen * np.cos(k * x))
    return c_amp / (0.5 * (a1 + a2)), np.log(a2 / a1) / (t2 - t1)


sim = {V: simulate(V) for V in (0.003, 0.1, 1.0, 10.0)}
for V, (per_a, rate) in sim.items():
    # 1%: layer storage and finite amplitude are absent from the formula
    assert abs(per_a / modulation(V, 1.0) - 1) < 0.01
assert abs(sim[10.0][0] * 10 / sim[1.0][0] - 1) < 0.02    # 1/V when fast
assert sim[0.003][0] * 0.003 < 0.5 * sim[1.0][0]          # fails when slow
s_ref = growth_rate(V_ref)
assert abs(sim[V_ref][1] / s_ref - 1) < 0.02

# ---------- worked example ----------
c_ref = modulation(V_ref, amplitude)
_, rowA, rowB = linear_matrix(V_ref)
state = np.array([amplitude, c_ref])
div_A, div_B = rowA @ state, rowB @ state
assert V_ref > abs(div_A + div_B)             # growth stays positive

# ---------- sizes of neglected effects ----------
film, D_bulk, E_seg, relaxed = 5.0, 1e-5, 0.2, 0.1
bulk_loss = -np.expm1(-k**2 * D_bulk * film / V_ref)
stress_ratio = (2 * young / (1 - nu) * eta**2 * omega
                * c0 * (1 - c0) / kT)
stress_shift = (V_ref + V_star) / (V_ref + V_star * (1 + stress_ratio)) - 1
odds = c0 / (1 - c0) * np.exp(E_seg / kT)
c_seg = odds / (1 + odds)
drive = c0 * (1 - c0) * (D_A * P_A - D_B * P_B)
seg_factor = (c0 * D_A * (1 - c_seg) * P_A
              - (1 - c0) * D_B * c_seg * P_B) / drive
rA, rB = potential_slopes(relaxed * eta * c0)
e_rel = strain_per_a * (1 - relaxed)
relax_factor = (forcing(capillary + rA * e_rel, capillary + rB * e_rel)
                / forcing(P_A, P_B))

print(f"Inputs (rough): T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"mean Ge fraction c0 = {c0}, deposition rate V = {V_ref} nm/s")
print(f"wavelength = {wavelength} nm, k = {k:.5f} 1/nm")
print(f"ripple amplitude a = {amplitude} nm, layer delta = {delta} nm")
print(f"D_Si = {D_A} nm^2/s, D_Ge = {D_B} nm^2/s")
print(f"atomic volume = {omega} nm^3, misfit of Ge eta = {eta}")
print(f"surface energy = {gamma_SI} J/m^2 = {gamma:.4f} eV/nm^2")
print(f"Young modulus = {young_GPa} GPa = {young:.2f} eV/nm^3, nu = {nu}")
print(f"mean film stress = {mean_stress*const.e*1e18:.3f} GPa")
print(f"surface strain amplitude = {strain_per_a*amplitude:.3e}")
print(f"capillary drive = {capillary*1e3:.4f} meV/nm")
print(f"elastic drive on Ge = {elastic_B*1e3:.4f} meV/nm")
print(f"P_Si = {P_A*1e3:.4f} meV/nm, P_Ge = {P_B*1e3:.4f} meV/nm")
print(f"divergence amplitude Si = {div_A:.4e} nm/s")
print(f"divergence amplitude Ge = {div_B:.4e} nm/s")
print(f"Si divergence/(1-c0) = {div_A/(1-c0):.4e} nm/s")
print(f"Ge divergence/c0 = {div_B/c0:.4e} nm/s")
print(f"crossover rate Vstar = {V_star:.5f} nm/s")
print(f"c' = {c_ref:.4e} = {100*c_ref:.4f} at.% Ge (crest positive)")
print(f"log slope of c' in V = {-V_ref/(V_ref+V_star):.4f}")
print(f"slow-growth limit of c' = {modulation(0, amplitude):.4e}")
print("Scan: V (nm/s), c' full, c' from pure 1/V with bare drive")
for V in (0.003, 0.01, 0.03, 0.1, 0.3, 1.0):
    bare = forcing(P_A, P_B) * amplitude / V
    print(f"  {V:6.3f}  {modulation(V, amplitude):.4e}  {bare:.4e}")
print("Simulation: V (nm/s), c'/a simulated, c'/a formula (1/nm)")
for V, (per_a, rate) in sim.items():
    print(f"  {V:6.3f}  {per_a:.5e}  {modulation(V, 1.0):.5e}")
print(f"ripple growth rate: linear {s_ref:.4e}, "
      f"simulated {sim[V_ref][1]:.4e} 1/s")
print(f"prescribed fluxes: error ratio on halving = {linear_error_ratio:.3f}")
print(f"null condition: largest |c-c0| = {null_residual:.1e}")
print(f"equal divergences 0.01 V: modulation = {equal_div_mod:.5f}")
print("Neglected effects, for the example:")
print(f"layer storage delta*s/(V+Vstar) = {delta*s_ref/(V_ref+V_star):.2e}")
print(f"slope squared (ka)^2 = {(k*amplitude)**2:.4f}")
print(f"bulk diffusion {D_bulk:.0e} nm^2/s, {film} nm film: "
      f"loss {bulk_loss:.1e}")
print(f"composition stress/mixing term (clamped) = {stress_ratio:.3f}")
print(f"  resulting change of c' = {100*stress_shift:.2f} %")
print(f"Ge segregation {E_seg} eV: layer Ge fraction = {c_seg:.3f}")
print(f"  bare drive multiplied by {seg_factor:.2f}")
print(f"misfit relaxed by {relaxed:.0%}: bare drive times {relax_factor:.3f}")
print(f"0.1 eV barrier error: diffusivity factor {np.exp(0.1/kT):.2f}")
print("OK")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 68, in <module>
    assert abs(linear_error_ratio - 4) < 0.2      # remainder is second order
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The test of the linearisation used flux-divergence amplitudes 0.03 (A) and 0.02 (B) at c0 = 0.4, which happen to satisfy the null condition 0.03/0.6 = 0.02/0.4. The modulation and its second-order remainder therefore both vanish, and the tested error ratio compared only rounding errors; the derived formula is not at fault. The B amplitude in this test is now −0.02, which gives a non-zero modulation and a genuine second-order remainder, and the program prints these inputs. No tolerance or tested quantity changes, no test is removed, and the null condition keeps its own separate test.

Diff:

```diff
@@ -59,7 +59,9 @@
 
 
+# amplitudes chosen away from the null condition jA/(1-c0) = jB/c0
+test_A, test_B = 0.03, -0.02
 errors = []
 for scale in (1.0, 0.5):
-    jA, jB = 0.03 * scale, 0.02 * scale
+    jA, jB = test_A * scale, test_B * scale
     xc, comp = deposited_composition(1.0, jA, jB)
     linear = c0 + (c0 * jA - (1 - c0) * jB) * np.cos(xc)
@@ -268,5 +270,6 @@
 print(f"ripple growth rate: linear {s_ref:.4e}, "
       f"simulated {sim[V_ref][1]:.4e} 1/s")
-print(f"prescribed fluxes: error ratio on halving = {linear_error_ratio:.3f}")
+print(f"prescribed divergences/V: A {test_A}, B {test_B}")
+print(f"  linearisation error ratio on halving = {linear_error_ratio:.3f}")
 print(f"null condition: largest |c-c0| = {null_residual:.1e}")
 print(f"equal divergences 0.01 V: modulation = {equal_div_mod:.5f}")
```

After the repair:

```
Inputs (rough): T = 820 K, kT = 0.07066 eV
mean Ge fraction c0 = 0.4, deposition rate V = 0.1 nm/s
wavelength = 60.0 nm, k = 0.10472 1/nm
ripple amplitude a = 1.0 nm, layer delta = 0.14 nm
D_Si = 0.3 nm^2/s, D_Ge = 10.0 nm^2/s
atomic volume = 0.02 nm^3, misfit of Ge eta = 0.04
surface energy = 1.2 J/m^2 = 7.4898 eV/nm^2
Young modulus = 130.0 GPa = 811.40 eV/nm^3, nu = 0.28
mean film stress = -2.889 GPa
surface strain amplitude = 4.289e-03
capillary drive = 1.6427 meV/nm
elastic drive on Ge = -3.8670 meV/nm
P_Si = 1.6427 meV/nm, P_Ge = -2.2243 meV/nm
divergence amplitude Si = 5.9252e-06 nm/s
divergence amplitude Ge = -1.7667e-04 nm/s
Si divergence/(1-c0) = 9.8753e-06 nm/s
Ge divergence/c0 = -4.4169e-04 nm/s
crossover rate Vstar = 0.00940 nm/s
c' = 1.0837e-03 = 0.1084 at.% Ge (crest positive)
log slope of c' in V = -0.9141
slow-growth limit of c' = 1.2618e-02
Scan: V (nm/s), c' full, c' from pure 1/V with bare drive
   0.003  9.5643e-03  3.9519e-02
   0.010  6.1125e-03  1.1856e-02
   0.030  3.0094e-03  3.9519e-03
   0.100  1.0837e-03  1.1856e-03
   0.300  3.8319e-04  3.9519e-04
   1.000  1.1745e-04  1.1856e-04
Simulation: V (nm/s), c'/a simulated, c'/a formula (1/nm)
   0.003  9.56046e-03  9.56427e-03
   0.100  1.08363e-03  1.08375e-03
   1.000  1.17466e-04  1.17454e-04
  10.000  1.18467e-05  1.18446e-05
ripple growth rate: linear 1.7075e-04, simulated 1.7078e-04 1/s
prescribed divergences/V: A 0.03, B -0.02
  linearisation error ratio on halving = 4.020
null condition: largest |c-c0| = 7.2e-16
equal divergences 0.01 V: modulation = -0.00200
Neglected effects, for the example:
layer storage delta*s/(V+Vstar) = 2.19e-04
slope squared (ka)^2 = 0.0110
bulk diffusion 1e-05 nm^2/s, 5.0 nm film: loss 5.5e-06
composition stress/mixing term (clamped) = 0.245
  resulting change of c' = -2.06 %
Ge segregation 0.2 eV: layer Ge fraction = 0.919
  bare drive multiplied by 2.25
misfit relaxed by 10%: bare drive times 0.771
0.1 eV barrier error: diffusivity factor 4.12
OK
```
